# Adaptive and Uniform Berry-Curvature Integration at a Tiny Avoided Crossing

A uniform mesh resolves a Berry-curvature hot spot only when its spacing is no larger than about the width of the avoided crossing. For a two-dimensional crossing with gap \(2\Delta\) and velocity scale \(t\), the worst mesh offset requires

\[
N^2\simeq\left(\frac{t}{\Delta}\right)^2\ln^2\frac{2}{\varepsilon}
\]

points for an absolute error \(\varepsilon\) in the Hall conductivity, measured in \(e^2/h\), as long as the hot spot and not the sharp Fermi line limits the accuracy. A mesh whose cells are split according to bounds on the band energies resolves the same hot spot at a cost that grows as \(\ln(t/\Delta)\). In the example below, the uniform mesh at its worst offset needs 3.6 million points for an error of \(1.05\times10^{-3}\), while the adaptive mesh reaches \(3.4\times10^{-4}\) with 30 thousand.

## The metal and the quantity to integrate

Atomic units (\(\hbar=e=m=1\), electron charge \(-1\)) are used in the algebra. Let \(x\) and \(y\) be the wave-vector components times the lattice constant \(a\), and let \(q^2=x^2+y^2\). The model on a square lattice is

\[
H=\varepsilon_0+\mathbf d\cdot\boldsymbol\sigma,\qquad \varepsilon_0=t_0u,\qquad u=2-\cos x-\cos y,
\]
\[
\mathbf d=(t\sin x,\;t\sin y,\;\Delta+tu),\qquad E_\pm=\varepsilon_0\pm|\mathbf d|.
\]

The parameters are \(t=0.5\) eV, \(t_0=0.6\) eV and \(\Delta=2\) meV, so \(\kappa=\Delta/t=0.004\). The Fermi level \(\mu=0\) lies in the middle of the avoided crossing at \(q=0\). The system is still a metal. The lower band is occupied near \(q=0\) but empty at the zone edge: for \(x=\pi\) and \(\Delta\to0\), \(E_->0\) requires \((t_0^2-t^2)u^2>t^2\sin^2y\). There \(u\ge2\), so the left side is at least \(1.76\,t^2\), and the condition holds.

The sign of the Hall current follows from first-order perturbation theory. A field \(\mathcal E_y\) gives an electron the potential energy \(V=\mathcal E_y r_y\). Differentiating \(H|n\rangle=E_n|n\rangle\) and projecting on another state \(m\) gives

\[
\langle m|\partial_y n\rangle=\frac{\langle m|\partial_yH|n\rangle}{E_n-E_m},\qquad
\langle m|r_y|n\rangle=i\langle m|\partial_yn\rangle .
\]

The admixture of \(m\) into \(n\) is \(\langle m|V|n\rangle/(E_n-E_m)\). Hence the velocity \(\partial_xH\) changes by

\[
\delta v_x=2\,\mathrm{Re}\,\frac{i\mathcal E_y\langle n|\partial_xH|m\rangle\langle m|\partial_yH|n\rangle}{(E_n-E_m)^2}
=\mathcal E_y\Omega_n,
\]
\[
\Omega_n=-2\,\mathrm{Im}\,\frac{\langle n|\partial_xH|m\rangle\langle m|\partial_yH|n\rangle}{(E_n-E_m)^2}.
\]

This \(\Omega_n\) is the curl of \(\mathbf A=i\langle n|\nabla n\rangle\). The current is minus the velocity, so \(\sigma_{xy}=-\int d^2k\,(2\pi)^{-2}\sum_nf_n\Omega_n\).

For the lower band, \(\varepsilon_0\) drops out of the off-diagonal elements. Write \(\mathbf a=\partial_x\mathbf d\), \(\mathbf b=\partial_y\mathbf d\), and let \(P_-=(1-\hat{\mathbf d}\cdot\boldsymbol\sigma)/2\) project on the lower state. Replacing the upper projector by \(1-P_-\) subtracts a product of two real expectation values, which has no imaginary part. Therefore

\[
\mathrm{Im}\,\mathrm{Tr}\left[P_-(\mathbf a\cdot\boldsymbol\sigma)(\mathbf b\cdot\boldsymbol\sigma)\right]
=-\hat{\mathbf d}\cdot(\mathbf a\times\mathbf b),
\]

and, since the energy difference is \(2|\mathbf d|\),

\[
\Omega_-=\frac{\mathbf d\cdot(\mathbf a\times\mathbf b)}{2|\mathbf d|^3}=-\Omega_+ .
\]

Where both bands are filled their contributions cancel. What remains is

\[
\sigma_{xy}=-C\frac{e^2}{h},\qquad C=\frac1{2\pi}\int d^2q\,(f_--f_+)\Omega_- .
\]

At zero temperature the integrand survives only where \(\mu\) lies between the bands.

As a test of sign and size, a lower-band state was propagated in real time from \((x,y)=(0.5,0.4)\) to \((0.5,0.3)\) under a force raised smoothly to \(5\times10^{-4}\) eV per lattice constant over a time of 400 \(\hbar\)/eV. The extra velocity gives \(\Omega_-=-0.3725\,a^2\), against \(-0.3746\,a^2\) from the formula, a difference of 0.6%.

## What a uniform mesh does to the hot spot

Here \(\mathbf a=t(\cos x,0,\sin x)\) and \(\mathbf b=t(0,\cos y,\sin y)\), so

\[
\mathbf a\times\mathbf b=t^2(-\sin x\cos y,\;-\cos x\sin y,\;\cos x\cos y).
\]

Taking the product with \(\mathbf d\) and replacing each \(\sin^2\) by \(1-\cos^2\), the cubic terms cancel:

\[
\mathbf d\cdot(\mathbf a\times\mathbf b)=t^2\left[t(2\cos x\cos y-\cos x-\cos y)+\Delta\cos x\cos y\right].
\]

For small \(q\) the first bracket is \(-q^2/2\), and \(|\mathbf d|^2\simeq t^2(q^2+\kappa^2)\). Thus

\[
\Omega_-\simeq\frac{\kappa-q^2/2}{2(q^2+\kappa^2)^{3/2}} .
\]

The term with \(\kappa\) is the hot spot. Its height is \(1/(2\kappa^2)\), its width is \(\kappa\), and its contribution to \(C\) is

\[
\int_0^\infty\frac{\kappa q\,dq}{2(q^2+\kappa^2)^{3/2}}=\frac12,
\]

whatever the gap. The other term is a broad background, about \(-1/(4q)\) for \(\kappa\ll q\ll1\).

To find the mesh error, put the points at \(\mathbf q_j=(2\pi/N)(\mathbf j+\mathbf s)\) with offset \(\mathbf s\). The mesh average of a periodic function keeps those Fourier components whose lattice vector is \(N\mathbf n\), with \(\mathbf n\) an integer vector. With \(F=(f_--f_+)\Omega_-\),

\[
C_N=\sum_{\mathbf n}e^{-2\pi i\mathbf n\cdot\mathbf s}\,\frac1{2\pi}\int d^2q\,F(\mathbf q)\,e^{iN\mathbf n\cdot\mathbf q}.
\]

The term \(\mathbf n=0\) is the desired \(C\); the others are the error. The transform of the hot spot is found by working backwards from an exponential:

\[
\int d^2R\,e^{-\kappa R-i\mathbf q\cdot\mathbf R}
=-\frac{\partial}{\partial\kappa}\int_0^{2\pi}\frac{d\phi}{\kappa+iq\cos\phi}
=-\frac{\partial}{\partial\kappa}\frac{2\pi}{\sqrt{q^2+\kappa^2}}
=\frac{2\pi\kappa}{(q^2+\kappa^2)^{3/2}} .
\]

Multiplying by \(\pi/(2\pi)^2\) reproduces the hot spot, so its transform is \(\pi e^{-\kappa R}\). To leading order in small \(\kappa\) and \(1/N\), its error is

\[
C_N-C\simeq\frac12\sum_{\mathbf n\ne0}e^{-\kappa N|\mathbf n|}\cos(2\pi\mathbf n\cdot\mathbf s).
\]

The table compares this law with direct sums, both for a mesh that hits the peak and for one shifted by half a spacing in each direction, which misses it. The direct sums use a sharp occupation at each point.

| \(N\) | Error, hit | Law | Error, miss | Law |
|---:|---:|---:|---:|---:|
| 100 | 19.190 | 19.181 | −0.413 | −0.417 |
| 400 | 0.903 | 0.901 | −0.205 | −0.206 |
| 1600 | 0.0036 | 0.0036 | −0.0031 | −0.0031 |

There are two regimes. For \(\kappa N\ll1\), a hit assigns the peak height to a whole cell and contributes \((2\pi/N)^2/(2\pi)\times1/(2\kappa^2)=\pi/(\kappa N)^2\), while a miss loses nearly all of the \(\tfrac12\). For \(\kappa N\gg1\), the four nearest vectors dominate, and the error of a hit is \(2e^{-\kappa N}\). Setting this equal to \(\varepsilon\) gives \(N=\kappa^{-1}\ln(2/\varepsilon)\). For \(\varepsilon=10^{-3}\) this is \(250\times7.60\), or \(N=1901\); the error found there is \(1.05\times10^{-3}\), about 1.3% of \(C\). A favourable offset helps by a fixed factor only. For \(\mathbf s=(\tfrac14,\tfrac14)\) the nearest and diagonal terms cancel, leaving \(-2e^{-2\kappa N}\), and \(N=950\) already gives an error of \(-1.0\times10^{-3}\). Choosing such an offset requires knowing where the crossing lies.

The law omits the sharp Fermi line. A jump has Fourier components that fall as a power of \(N\), so at sufficiently large \(N\) the Fermi line, not the hot spot, limits the uniform mesh.

## Why missing the peak matters here

The size of the background follows from Stokes' theorem. With polar angles \(\Theta,\phi\) of \(\hat{\mathbf d}\), the curvature is half the signed solid angle per unit area:

\[
\Omega_-=\tfrac12\sin\Theta(\partial_x\Theta\,\partial_y\phi-\partial_y\Theta\,\partial_x\phi)
=\tfrac12\left[\nabla\times(1-\cos\Theta)\nabla\phi\right]_z .
\]

Inside the occupied region \(\phi\) is undefined only at \(q=0\), where \(\Theta=0\) and the prefactor vanishes. Hence

\[
C=\frac1{4\pi}\oint_{\rm Fermi\ line}(1-\cos\Theta)\,d\phi .
\]

For \(\Delta\to0^+\) and \(\mu=0\), the Fermi line obeys \(t_0u=|\mathbf d|\), while \(d_z=tu\). Thus \(\cos\Theta=t/t_0\) all along it. The azimuth winds once, and

\[
C\to\frac12\left(1-\frac t{t_0}\right)=\frac12-0.4167=0.0833 .
\]

The hot spot and the background nearly cancel, so a mesh that misses the peak can give the wrong sign. At \(\Delta=2\) meV a graded polar quadrature gives \(C=0.08225\), the reference for errors in \(C\) at this gap and \(\mu=0\); other cases use the same quadrature with their own parameters. The Berry phase of numerically diagonalized states around the Fermi line, divided by \(2\pi\), gives the same value to \(10^{-7}\).

## Choosing a criterion that cannot miss the crossing

The obvious cure is to refine wherever the sampled curvature is large. But a mesh must first see the peak. Its true height is \(5.0\times10^5\) Å\(^2\), whereas the largest magnitude on the missing \(100\times100\) mesh is 270 Å\(^2\). A trigger set at 1000 Å\(^2\) would leave that mesh unchanged. One set at 100 Å\(^2\) fires at four points, and repeated \(3\times3\) splitting then brings the error to about \(2\times10^{-3}\) with some 27 thousand points. A curvature trigger can therefore work, but whether it fires depends on the threshold, the starting mesh and the gap, and nothing guarantees it.

Energies vary much more gently than curvature, and their variation can be bounded. In this model \(|\partial_x\mathbf d|=|\partial_y\mathbf d|=t\), and neither derivative of \(\varepsilon_0\) exceeds \(t_0\) in size. From the centre of a square cell of side \(h\) to any point in it, the two coordinate changes add to at most \(h\). Therefore

\[
|E_\pm(\mathbf q)-E_\pm(\mathbf q_c)|\le(t+t_0)h,\qquad
\big||\mathbf d(\mathbf q)|-|\mathbf d(\mathbf q_c)|\big|\le th .
\]

If both central energies differ from \(\mu\) by more than \((t+t_0)h\), no Fermi line enters the cell. Call such a cell certified. There are two cases:

- If \(\mu\) does not lie between the bands, the integrand is zero throughout the cell.
- If it does, adding the two inequalities gives \(2|\mathbf d_c|>2(t+t_0)h\). Hence \(th<|\mathbf d_c|/2.2\). The curvature may still change severalfold across the cell, but smoothly enough for a low-order Gauss rule.

The occupation criterion thus resolves the gap as well. Certified cells with \(\mu\) between the bands are integrated with \(4\times4\) Gauss points. They are split if the \(3\times3\) rule changes their contribution to \(C\) by more than a tolerance \(\tau_c\). This last comparison is an error estimate, not a bound.

An uncertified cell may contain a Fermi line, and splitting it for ever is not possible. A stopping rule follows from the bound \(|\Omega_-|\le|\mathbf a||\mathbf b|/(2|\mathbf d|^2)=t^2/(2|\mathbf d|^2)\). The curvature changes on the scale \(|\mathbf d|/t\), so the cell's contribution times its relative size is at most of order

\[
\frac1{2\pi}\,\frac{t^2h^2}{2|\mathbf d_c|^2}\,\frac{th}{|\mathbf d_c|}
=\frac1{4\pi}\left(\frac{th}{|\mathbf d_c|}\right)^3 .
\]

The cell is split until this is no larger than \(\tau_c\). An accepted cell then has \(th\le\eta|\mathbf d_c|\) with \(\eta=(4\pi\tau_c)^{1/3}\), so by the bound on \(|\mathbf d|\) the splitting changes inside it by at most a fraction \(\eta\) of its central value. For \(\tau_c=10^{-4}\), the largest tolerance used here, \(\eta=0.11\), and such a cell cannot conceal the crossing either.

In an accepted uncertified cell, the central curvature is multiplied by the occupied area fraction. Each band energy is replaced by its tangent plane, so that \(\mu-E=g+g_xx'+g_yy'\), with \(x',y'\) measured from the centre. Let \(A=|g_x|h/2\), \(B=|g_y|h/2\) and \(r(z)=\max(z,0)\). Integrating the step function over one direction gives a difference of two ramps \(r\); integrating again gives squares:

\[
w=\frac{r^2(g+A+B)-r^2(g+A-B)-r^2(g-A+B)+r^2(g-A-B)}{8AB}.
\]

The factor \(f_--f_+\) becomes \(w_--w_+\). If \(A\) or \(B\) vanishes, the limit of this expression is taken.

## What the refined mesh costs

**The Fermi line.** The true line departs from its tangent by an amount of order \(h^2\) over a length \(h\), so the misassigned area is of order \(h^3\). Using the central curvature for a partly filled cell gives an error of the same order. There are of order \(1/h\) such cells, so the total error is at most of order \(h^2\). Since \(\tau_c\propto h^3\), the error should scale as \(\tau_c^{2/3}\) and the number of points as \(\tau_c^{-1/3}\).

| \(\tau_c\) | Points | Error in \(C\) |
|---:|---:|---:|
| \(10^{-4}\) | 29,924 | \(3.4\times10^{-4}\) |
| \(10^{-5}\) | 50,672 | \(7.1\times10^{-5}\) |
| \(10^{-6}\) | 100,262 | \(1.4\times10^{-5}\) |
| \(10^{-8}\) | 477,303 | \(4.9\times10^{-7}\) |

Between \(10^{-5}\) and \(10^{-8}\) the points grow by 9.4, against a predicted 10, and the error falls by 145, against 100. The counts include every evaluation, those of the \(3\times3\) comparison too. Note that \(\tau_c\) is a tolerance per cell: the total error can exceed it, as it does here.

**The hot spot.** Near the crossing, but outside its core, \(|E_\pm|\simeq tq\). A cell is certified once \(q>2.2h\), since \((t+t_0)/t=2.2\). Its parent, of side \(2h\), was not certified, so roughly \(q<4.4h\). The annulus between these radii holds about \(\pi(4.4^2-2.2^2)\simeq46\) cells, each with 25 Gauss evaluations. About \(\pi\times4.4^2\simeq61\) centres are also examined, making some 1200 evaluations per halving of \(h\). Refinement ends when \(h\) is about \(\kappa/2.2\), because then even the cell at the crossing is certified. The number of halvings is therefore logarithmic in \(1/\Delta\).

Reducing the gap 16-fold adds four halvings, for which the estimate is 4800 points. At fixed \(\tau_c=10^{-5}\), two successive 16-fold reductions add 4639 and 4898. At the smallest half gap, 0.0078 meV, the adaptive mesh uses 60,209 points with an error of \(7\times10^{-5}\). The uniform law asks for \(2.4\times10^{11}\) points for an error of \(10^{-3}\); that sum was not carried out.

**A Fermi line through the hot spot.** For \(\mu=3\) meV the upper band fills a small disk of radius \(q_F=\sqrt{\mu^2-\Delta^2}/t\), where the curvatures cancel. The hot spot then retains

\[
\int_{q_F}^{\infty}\frac{\kappa q\,dq}{2(q^2+\kappa^2)^{3/2}}
=\frac{\kappa}{2\sqrt{q_F^2+\kappa^2}}=\frac{\Delta}{2\mu}=\frac13 ,
\]

so \(C\) should drop by \(1/6\). The polar reference drops by 0.1665, to \(-0.08429\). The adaptive result is \(-0.08427\), using 152,819 points at \(\tau_c=10^{-6}\), about half as many again as at \(\mu=0\). A shift of 3 meV has reversed the sign of the Hall conductivity.

The scheme fails if the gap closes at the Fermi level, because the cell containing the crossing is then never accepted. In a calculation with many bands, the guarantee requires a reliable upper bound on the band slopes. If the slopes are merely estimated from samples, it becomes a heuristic.

## Reading the number for a layered ferromagnet

With \(e^2/h=3.874\times10^{-5}\) S, the sheet value is \(\sigma_{xy}=-0.08225\times3.874\times10^{-5}=-3.19\times10^{-6}\) S. Dividing by a layer spacing of 8 Å, or \(8\times10^{-8}\) cm, gives \(-40\) S/cm. Losing the whole hot spot would give about \(+202\) S/cm.

The band velocity, \(ta/\hbar=3\times10^5\) m/s, is a model choice. The lattice constant of 4 Å and the layer spacing are rough values for a layered ferromagnetic metal such as Fe\(_3\)GeTe\(_2\), whose anomalous Hall conductivity is roughly a few hundred S/cm. The gap of 4 meV is deliberately small beside spin–orbit gaps of tens of meV, and the two bands are not that material's band structure. The clean, cold, single-layer assumptions can be relaxed within the model. Taken one at a time, three corrections change the result as follows:

- Thermal occupation at 100 K, where \(k_BT=8.6\) meV, gives \(+117\) S/cm.
- A relaxation time \(\tau=20\) fs, entered by replacing \((E_n-E_m)^2\) with \((E_n-E_m)^2+(\hbar/\tau)^2\), where \(\hbar/\tau=33\) meV, gives \(+154\) S/cm.
- An interlayer hopping of 10 meV, which moves both bands by up to 20 meV relative to \(\mu\), gives \(+138\) S/cm.

Each correction exceeds the clean value and reverses its sign, because each weakens the hot spot while leaving most of the background. Side-jump and skew scattering, further bands and correlation are not included or sized. The figure of \(-40\) S/cm is therefore a converged integral of this model and not a prediction for a device. With a gap as small as the one chosen here, the smearing mechanisms have to enter the integrand before further mesh refinement improves the physical answer. A half gap well above \(k_BT\), \(\hbar/\tau\) and the interlayer shift leaves the hot spot largely intact, and the corrections are smaller, but gaps of tens of meV are not yet in that regime. In this model a half gap of 10 meV still has its sign reversed by each of the three corrections, from \(-38\) to \(+8\), \(+49\) and \(+21\) S/cm. The relaxation-time term moves the value from \(-34\) to \(-9\) S/cm at a half gap of 25 meV and from \(-28\) to \(-21\) S/cm at 50 meV.

## Calculated quantities

```
t, t0 = 0.5, 0.6 eV; half gap = 2.0 meV; kappa = 0.0040
lattice constant, layer spacing = 4.0, 8.0 angstrom
band velocity t*a/hbar = 3.04e+05 m/s
curvature from dynamics, formula = -0.3725, -0.3746 a^2
reference C = 0.0822455; Fermi-line Berry phase/2pi = 0.0822454
small-gap limit of C = 0.0833333; filled-zone total = -8.5e-15
background without hot spot, small-gap limit: C = -0.4167
sheet sigma_xy = -3.186e-06 S; bulk = -39.83 S/cm
bulk sigma_xy if hot spot is missed = 201.8 S/cm
peak curvature = 5.000e+05 A^2; seen by missing 100x100 mesh = 269.6 A^2
uniform N: C(hit), C(miss); errors found [Poisson law]
    100: 19.27234, -0.33091; 19.19010 [19.18056], -0.41315 [-0.41705]
    200: 4.58575, -0.25432; 4.50351 [4.49904], -0.33656 [-0.33827]
    400: 0.98516, -0.12320; 0.90291 [0.90087], -0.20544 [-0.20568]
    800: 0.19302, 0.02259; 0.11078 [0.11022], -0.05965 [-0.05944]
   1600: 0.08584, 0.07914; 0.00359 [0.00357], -0.00311 [-0.00309]
N predicted for error 1e-3 = 1901 (3613801 points); error found = 1.05e-03
adaptive tolerance: points, C, error
  1e-04:   29924, 0.0825860, 3.4e-04
  1e-05:   50672, 0.0823162, 7.1e-05
  1e-06:  100262, 0.0822590, 1.4e-05
  1e-07:  213502, 0.0822481, 2.7e-06
  1e-08:  477303, 0.0822460, 4.9e-07
uniform points for 1e-3 / adaptive points at tolerance 1e-4 = 121
half gap (meV): adaptive points, error at tol 1e-5; uniform points for 1e-3 by law
  2.00000: 50672, 7.1e-05; 3.61e+06
  0.12500: 55311, 7.0e-05; 9.24e+08
  0.00781: 60209, 7.0e-05; 2.37e+11
added adaptive points per 16-fold smaller gap = 4639, 4898
mu = 3 meV: C adaptive, reference = -0.084269, -0.084289; points = 152819
change of C from mu = 0: found -0.1665, Dirac cone -0.1667
T = 100 K, kT = 8.62 meV: C = -0.2410 (by convolution -0.2410), 116.7 S/cm
lifetime 20 fs, hbar/tau = 32.9 meV: C = -0.3172, 153.6 S/cm
interlayer hopping 10 meV: C = -0.285, 138 S/cm
```
